# Negative Inverse Permittivity from Eliminating Antiferroelectric Order in a Quartic Landau Model: verification in Python

```python
# RESULT UNDER TEST
# f(P,A) = a P^2/2 + b P^4/4 - m A^2/2 + beta A^4/4 + g P^2 A^2/2
# P: polarization, A: staggered polarization; b, beta, m > 0.
# After minimization over A, for g > 0, the slope s = dE/dP first becomes
# negative at a nonzero P below Pc = sqrt(m/g) if and only if
#       -g m/beta < a < m (2 g/beta - 3 b/g).
# Example units: P, A in uC/cm2; E in MV/cm; energy density in J/cm3;
# slope in MV/cm per uC/cm2; lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def energy(P, A, c):
    a, b, m, beta, g = c
    return (a*P**2/2 + b*P**4/4 - m*A**2/2 + beta*A**4/4
            + g*P**2*A**2/2)


def relax_A(P, c):
    """Golden-section minimization over A >= 0, using only the energy."""
    P = np.asarray(P, dtype=float)
    a, b, m, beta, g = c
    low = np.zeros_like(P)
    high = 1.5*np.sqrt((m + abs(g)*P**2)/beta)
    ratio = (np.sqrt(5) - 1)/2
    for _ in range(55):
        left = high - ratio*(high - low)
        right = low + ratio*(high - low)
        keep_left = energy(P, left, c) < energy(P, right, c)
        high = np.where(keep_left, right, high)
        low = np.where(keep_left, low, left)
    A = (low + high)/2
    return A, energy(P, A, c)


def reduced_energy(P, c):
    return relax_A(P, c)[1]


def numeric_field(P, c, h):
    return (reduced_energy(P + h, c) - reduced_energy(P - h, c))/(2*h)


def numeric_slope(P, c, h):
    return (reduced_energy(P + h, c) - 2*reduced_energy(P, c)
            + reduced_energy(P - h, c))/h**2


# Classification of random energies, with the endpoint found numerically.
rng = np.random.default_rng(7)
counts = {"zero": 0, "nonzero": 0, "none": 0}
for _ in range(240):
    b, m, beta, g = rng.uniform(0.5, 2.0, 4)
    a = rng.uniform(-3, 3)
    c = (a, b, m, beta, g)
    lower = -g*m/beta
    upper = m*(2*g/beta - 3*b/g)
    # The scan stops 1 percent short of the endpoint, so cases whose
    # sign change could hide in that gap are not classified.
    gap = 0.08*abs(b - g*g/beta)*m/g + 0.02
    if abs(a - lower) < gap or abs(a - upper) < gap:
        continue
    grid = np.linspace(0, 3, 301)
    first = np.argmax(relax_A(grid, c)[0] < 0.01)
    grid = np.linspace(grid[first - 1], grid[first], 201)
    end = grid[np.argmax(relax_A(grid, c)[0] < 0.01)]
    assert abs(end/np.sqrt(m/g) - 1) < 2e-3
    slopes = numeric_slope(np.linspace(0.01, 0.99, 100)*end, c, 1e-3*end)
    if slopes[0] < 0:
        found = "zero"
    elif slopes.min() < 0:
        found = "nonzero"
    else:
        found = "none"
    if a < lower:
        predicted = "zero"
    elif a < upper:
        predicted = "nonzero"
    else:
        predicted = "none"
    assert found == predicted
    counts[found] += 1
assert min(counts.values()) >= 10

# Cooperative coupling: no onset at nonzero P and no loss of A.
cooperative = 0
for _ in range(60):
    b, m, beta = rng.uniform(0.5, 2.0, 3)
    g = -rng.uniform(0.05, 0.95)*np.sqrt(b*beta)
    c = (rng.uniform(-1, 3), b, m, beta, g)
    P = np.linspace(0.01, 6, 150)
    slopes = numeric_slope(P, c, 2e-3)
    assert relax_A(P, c)[0].min() > 0.1
    if slopes[0] > 1e-3:
        assert slopes.min() > 0
        cooperative += 1
assert cooperative >= 10

# Worked example: round model parameters in a zirconia-like regime.
a, b, m, beta, g = -0.125, 1.0e-3, 0.54, 2.4e-3, 2.4e-3
c = (a, b, m, beta, g)
eps0 = const.epsilon_0*1e10          # uC/cm2 per MV/cm
eps_b, eps_d, t_f, t_d = 5.0, 9.0, 10.0, 6.0


def landmarks(c):
    a, b, m, beta, g = c
    ae, be = a + g*m/beta, b - g*g/beta
    Pn, Pc = np.sqrt(-ae/(3*be)), np.sqrt(m/g)
    return ae, be, Pn, Pc, 2*ae*Pn/3, a*Pc + b*Pc**3


ae, be, Pn, Pc, En, Ec = landmarks(c)
s_left, s_right = ae + 3*be*Pc**2, a + 3*b*Pc**2
a_low, a_high = -g*m/beta, m*(2*g/beta - 3*b/g)
An = float(relax_A(Pn, c)[0])
Pn_numeric = brentq(lambda p: float(numeric_slope(p, c, 0.02)), 5, 14)
assert abs(Pn_numeric - Pn) < 1e-3
assert abs(float(numeric_field(Pn, c, 1e-3)) - En) < 1e-4
assert abs(float(numeric_field(Pc + 0.01, c, 1e-3)) - Ec) < 0.01
assert abs(float(numeric_slope(Pc - 0.01, c, 5e-3)) - s_left) < 0.003
assert abs(float(numeric_slope(Pc + 0.01, c, 5e-3)) - s_right) < 0.003
assert abs(s_right - s_left - 2*g*m/beta) < 1e-12

# Both sides of the upper threshold.
branch = np.linspace(0.1, Pc - 0.02, 500)
below = numeric_slope(branch, (a_high - 0.02, b, m, beta, g), 5e-3)
above = numeric_slope(branch, (a_high + 0.02, b, m, beta, g), 5e-3)
assert below[0] > 0 and below.min() < 0 and above.min() > 0

# With A held fixed the slope stays positive along the antipolar branch.
A_branch, h = relax_A(branch, c)[0], 0.01
clamped = (energy(branch + h, A_branch, c) - 2*energy(branch, A_branch, c)
           + energy(branch - h, A_branch, c))/h**2
assert clamped.min() > 0
clamped_onset = float(np.interp(Pn, branch, clamped))
assert abs(clamped_onset - 2*g*g*Pn**2/beta) < 1e-3

# Inverse permittivity from the D(E) curve, at a point on the branch.
P_test = 13.0
s_test = ae + 3*be*P_test**2
pair = np.array([P_test - 0.01, P_test + 0.01])
E_pair = numeric_field(pair, c, 1e-3)
D_pair = pair + eps0*eps_b*E_pair
inverse_eps = (E_pair[1] - E_pair[0])/(D_pair[1] - D_pair[0])
assert abs(inverse_eps - s_test/(1 + eps0*eps_b*s_test)) < 1e-3
assert 1 + eps0*eps_b*s_left > 0
eps_zero = eps_b + 1/(eps0*ae)
eps_end = eps_b + 1/(eps0*s_left)

# Overdamped motion of both variables in a slow field ramp.
p, q_A = 0.0, np.sqrt(m/beta)
E_up = E_down = None
ramp = np.concatenate([np.arange(0, 3.2, 0.01), np.arange(3.2, 1.0, -0.01)])
for i, E in enumerate(ramp):
    for _ in range(1200):
        force_P = E - (a + b*p*p + g*q_A*q_A)*p
        force_A = (m - beta*q_A*q_A - g*p*p)*q_A
        p += 0.8*force_P
        q_A = max(q_A + 0.8*force_A, 1e-3)   # small seed of antipolar order
    if E_up is None and p > Pc:
        E_up = float(E)
    if i > 320 and E_down is None and p < Pn:
        E_down = float(E)
# Finite ramp step and slow growth from the seed delay the two jumps.
assert E_up is not None and abs(E_up - En) < 0.03
assert E_down is not None and abs(E_down - Ec) < 0.07

# Coexistence field and uniform barrier.


def stationary(E):
    low = brentq(lambda x: ae*x + be*x**3 - E, 0, Pn)
    middle = brentq(lambda x: ae*x + be*x**3 - E, Pn, Pc)
    high = brentq(lambda x: a*x + b*x**3 - E, Pc, 40)
    return np.array([low, middle, high])


def tilted_energy(E):
    x = stationary(E)
    return reduced_energy(x, c) - E*x


def well_difference(E):
    G = tilted_energy(E)
    return float(G[0] - G[2])


E_equal = brentq(well_difference, Ec + 1e-4, En - 1e-4)
G_equal = tilted_energy(E_equal)
barrier = G_equal[1] - G_equal[0]
x = np.linspace(0, 20, 4001)
G = reduced_energy(x, c) - E_equal*x
wells = np.where((G[1:-1] < G[:-2]) & (G[1:-1] < G[2:]))[0] + 1
assert len(wells) == 2 and abs(G[wells[0]] - G[wells[1]]) < 1e-3
assert abs(G[wells[0]:wells[1]].max() - G[wells[0]] - barrier) < 1e-3
volume_25kT = 25*const.k*300/(barrier*1e-21)

# Uniform stability of a film in series with a linear dielectric.
t_critical = t_f*eps0*eps_d*abs(s_left)/(1 - eps0*eps_b*abs(s_left))
P_stack = np.arange(0.1, Pc - 0.005, 0.01)
E_stack = numeric_field(P_stack, c, 1e-3)


def stack_voltage(thickness):
    D = P_stack + eps0*eps_b*E_stack
    return 0.1*(t_f*E_stack + thickness*D/(eps0*eps_d))


assert np.diff(stack_voltage(0.97*t_critical)).min() < 0
assert np.diff(stack_voltage(1.03*t_critical)).min() > 0

# Lateral modulation, uniform through the film thickness.


def electric_stiffness(q):
    return 1/(eps0*q*t_f*(eps_b/np.tanh(q*t_f) + eps_d/np.tanh(q*t_d)))


def poisson_stiffness(q):
    dz = 0.01
    nf, nd = round(t_f/dz), round(t_d/dz)
    eps_edge = np.concatenate([np.full(nf, eps_b), np.full(nd, eps_d)])
    diagonal = -(eps_edge[:-1] + eps_edge[1:])*(1/dz**2 + q*q/2)
    bands = np.zeros((3, nf + nd - 1))
    bands[0, 1:] = eps_edge[1:-1]/dz**2
    bands[1] = diagonal
    bands[2, :-1] = eps_edge[1:-1]/dz**2
    source = np.zeros(nf + nd - 1)
    source[nf - 1] = -1/(eps0*dz)
    potential = solve_banded((1, 1), bands, source)
    return potential[nf - 1]/t_f


for q in (0.05, 0.5, 2.0):
    assert abs(poisson_stiffness(q)/electric_stiffness(q) - 1) < 2e-3

q_grid = np.linspace(0.02, 2*np.pi, 1200)
A_test = float(relax_A(P_test, c)[0])
fPP = a + 3*b*P_test**2 + g*A_test**2
fAA = -m + 3*beta*A_test**2 + g*P_test**2
fPA = 2*g*P_test*A_test


def lateral_stiffness(kappa):
    return (fPP + kappa*q_grid**2 + electric_stiffness(q_grid)
            - fPA**2/(fAA + kappa*q_grid**2))


def smallest_eigenvalue(kappa):
    h = 0.01
    e0 = energy(P_test, A_test, c)
    pp = (energy(P_test+h, A_test, c) + energy(P_test-h, A_test, c)-2*e0)/h**2
    aa = (energy(P_test, A_test+h, c) + energy(P_test, A_test-h, c)-2*e0)/h**2
    pa = (energy(P_test+h, A_test+h, c) - energy(P_test+h, A_test-h, c)
          - energy(P_test-h, A_test+h, c)
          + energy(P_test-h, A_test-h, c))/(4*h*h)
    M = np.empty((len(q_grid), 2, 2))
    M[:, 0, 0] = pp + kappa*q_grid**2 + electric_stiffness(q_grid)
    M[:, 1, 1] = aa + kappa*q_grid**2
    M[:, 0, 1] = M[:, 1, 0] = pa
    return np.linalg.eigvalsh(M).min()


kappa_rough = 0.01                    # slope unit times nm2
lateral = lateral_stiffness(kappa_rough)
wavelength = 2*np.pi/q_grid[np.argmin(lateral)]
kappa_needed = brentq(lambda k: lateral_stiffness(k).min(), 0.01, 5)
assert lateral.min() < 0 and smallest_eigenvalue(kappa_rough) < 0
assert smallest_eigenvalue(0.95*kappa_needed) < 0
assert smallest_eigenvalue(1.05*kappa_needed) > 0

# Size of breakdown, tunnelling, warming and grain tilt (rough inputs).


def tunnel_current(field, barrier_eV, mass_ratio):
    F, phi = field*1e8, barrier_eV*const.e
    exponent = (4*np.sqrt(2*mass_ratio*const.m_e)*phi**1.5
                / (3*const.hbar*const.e*F))
    return (const.e**3*F**2/(8*np.pi*const.h*phi*mass_ratio)
            * np.exp(-exponent)*1e-4)


film_limit, dielectric_limit = 4.0, 8.0
film_phi, dielectric_phi, mass_ratio = 2.0, 3.0, 0.3
D_n, D_c = Pn + eps0*eps_b*En, Pc + eps0*eps_b*Ec
field_n, field_c = D_n/(eps0*eps_d), D_c/(eps0*eps_d)
J_film = tunnel_current(En, film_phi, mass_ratio)
J_dielectric = tunnel_current(field_c, dielectric_phi, mass_ratio)
trapped = D_c - eps0*eps_d*dielectric_limit
trapped_density = trapped*1e-6/const.e
curie_constant, warming = 1e5, 60.0
shift = warming/(eps0*curie_constant)
hot = landmarks((a + shift, b, m - shift, beta, g))
tilted_En = En/np.cos(np.pi/6)

print(f"random cases: at P=0 {counts['zero']}, at P>0 {counts['nonzero']},"
      f" none {counts['none']}")
print(f"a = {a:.3f}, m = {m:.3f} MV/cm per uC/cm2")
print(f"b = {b:.2e}, beta = {beta:.2e}, g = {g:.2e} MV/cm per (uC/cm2)^3")
print(f"window for a: {a_low:.3f} to {a_high:.3f} MV/cm per uC/cm2")
print(f"a_e = {ae:.3f} MV/cm per uC/cm2")
print(f"b_e = {be:.2e} MV/cm per (uC/cm2)^3")
print(f"A at P=0 = {np.sqrt(m/beta):.2f} uC/cm2")
print(f"onset P_n = {Pn:.3f} uC/cm2; numerical {Pn_numeric:.3f}")
print(f"A at onset = {An:.2f} uC/cm2")
print(f"endpoint P_c = {Pc:.3f} uC/cm2")
print(f"E_n = {En:.3f} MV/cm; ramp jump up {E_up:.2f}")
print(f"E_c = {Ec:.3f} MV/cm; ramp jump down {E_down:.2f}")
print(f"slope below P_c = {s_left:.3f} MV/cm per uC/cm2")
print(f"slope above P_c = {s_right:.3f} MV/cm per uC/cm2")
print(f"fixed-A slope at onset = {clamped_onset:.3f} MV/cm per uC/cm2")
print(f"background relative permittivity = {eps_b:.1f}")
print(f"relative permittivity at P=0 = {eps_zero:.1f}")
print(f"relative permittivity just below P_c = {eps_end:.1f}")
print(f"film thickness = {t_f:.1f} nm; film voltage at E_n = {0.1*t_f*En:.2f} V")
print(f"dielectric: {t_d:.1f} nm, relative permittivity {eps_d:.1f}")
print(f"critical dielectric thickness = {t_critical:.2f} nm")
print(f"coexistence field = {E_equal:.3f} MV/cm")
print(f"uniform barrier there = {barrier:.3f} J/cm3")
print(f"volume with a 25 kT barrier at 300 K = {volume_25kT:.0f} nm3")
print(f"rough film breakdown field = {film_limit:.1f} MV/cm")
print(f"rough dielectric breakdown field = {dielectric_limit:.1f} MV/cm")
print(f"dielectric field at P_n = {field_n:.1f} MV/cm (no trapped charge)")
print(f"dielectric field at P_c = {field_c:.1f} MV/cm (no trapped charge)")
print(f"trapped charge to reach the limit at P_c = {trapped:.2f} uC/cm2")
print(f"same charge as a density = {trapped_density:.2e} per cm2")
print(f"rough barriers: film {film_phi:.1f}, dielectric {dielectric_phi:.1f} eV")
print(f"rough tunnelling mass = {mass_ratio:.1f} electron masses")
print(f"film tunnel current at E_n = {J_film:.1e} A/cm2")
print(f"dielectric tunnel current at P_c = {J_dielectric:.1e} A/cm2")
print(f"time to pass the charge D at P_c if the initial current persisted = {D_c*1e-6/J_dielectric*1e9:.2g} ns")
print(f"rough Curie constant = {curie_constant:.0e} K; warming {warming:.0f} K")
print(f"warm film: E_n = {hot[4]:.3f}, E_c = {hot[5]:.3f} MV/cm")
print(f"E_n for a grain tilted by 30 degrees = {tilted_En:.2f} MV/cm")
print(f"lateral test at P = {P_test:.1f} uC/cm2, uniform slope {s_test:.3f}")
print(f"rough gradient stiffness = {kappa_rough:.3f} nm2 x slope unit")
print(f"lowest lateral stiffness = {lateral.min():.3f} MV/cm per uC/cm2")
print(f"wavelength of that modulation = {wavelength:.1f} nm")
print(f"gradient stiffness needed for modulation uniform through the film = {kappa_needed:.3f} nm2 x slope unit")
print("done: every assertion held")
```

Running it gives:

```
random cases: at P=0 74, at P>0 53, none 100
a = -0.125, m = 0.540 MV/cm per uC/cm2
b = 1.00e-03, beta = 2.40e-03, g = 2.40e-03 MV/cm per (uC/cm2)^3
window for a: -0.540 to 0.405 MV/cm per uC/cm2
a_e = 0.415 MV/cm per uC/cm2
b_e = -1.40e-03 MV/cm per (uC/cm2)^3
A at P=0 = 15.00 uC/cm2
onset P_n = 9.940 uC/cm2; numerical 9.940
A at onset = 11.23 uC/cm2
endpoint P_c = 15.000 uC/cm2
E_n = 2.750 MV/cm; ramp jump up 2.76
E_c = 1.500 MV/cm; ramp jump down 1.47
slope below P_c = -0.530 MV/cm per uC/cm2
slope above P_c = 0.550 MV/cm per uC/cm2
fixed-A slope at onset = 0.474 MV/cm per uC/cm2
background relative permittivity = 5.0
relative permittivity at P=0 = 32.2
relative permittivity just below P_c = -16.3
film thickness = 10.0 nm; film voltage at E_n = 2.75 V
dielectric: 6.0 nm, relative permittivity 9.0
critical dielectric thickness = 5.52 nm
coexistence field = 2.375 MV/cm
uniform barrier there = 1.503 J/cm3
volume with a 25 kT barrier at 300 K = 69 nm3
rough film breakdown field = 4.0 MV/cm
rough dielectric breakdown field = 8.0 MV/cm
dielectric field at P_n = 14.0 MV/cm (no trapped charge)
dielectric field at P_c = 19.7 MV/cm (no trapped charge)
trapped charge to reach the limit at P_c = 9.29 uC/cm2
same charge as a density = 5.80e+13 per cm2
rough barriers: film 2.0, dielectric 3.0 eV
rough tunnelling mass = 0.3 electron masses
film tunnel current at E_n = 3.8e-10 A/cm2
dielectric tunnel current at P_c = 3.4e+04 A/cm2
time to pass the charge D at P_c if the initial current persisted = 0.47 ns
rough Curie constant = 1e+05 K; warming 60 K
warm film: E_n = 2.750, E_c = 1.549 MV/cm
E_n for a grain tilted by 30 degrees = 3.18 MV/cm
lateral test at P = 13.0 uC/cm2, uniform slope -0.295
rough gradient stiffness = 0.010 nm2 x slope unit
lowest lateral stiffness = -0.175 MV/cm per uC/cm2
wavelength of that modulation = 6.2 nm
gradient stiffness needed for modulation uniform through the film = 0.159 nm2 x slope unit
done: every assertion held
```
